# Why a low carrier-separation yield can reveal inelastic trap-assisted leakage: verification in Python

```python
"""
Carrier separation: why a low pair-creation yield can signal energy lost at a trap.
Result under test: an electron delayed at a trap coupled to a vibration (quantum w,
relaxation energy S*w) loses on average 2*S*w * w^2/(w^2 + G^2), G = decay rate of
the occupied trap. It reaches silicon with E = E0 - loss, and its yield is
  gamma(E) = 1 - exp(-A*(E-Eth)^(a+1) / ((a+1)*R)),
A*(E-Eth)^a = pair-creation rate, R = energy loss rate to silicon phonons.
Energies in eV, lengths in nm, rates in 1/s. Material inputs are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.stats import poisson

q = const.e
hb2 = const.hbar**2 / (2 * const.m_e) / q * 1e18     # eV nm^2
temperature = 300.0
kT = const.k * temperature / q

# ---- inputs -------------------------------------------------------------
gate_voltage = 3.5            # magnitude, V
gap = 1.12                    # silicon gap
t_la, t_ox = 4.0, 2.0         # La2O3 and SiO2 thickness
k_la, k_ox, k_si = 25.0, 3.9, 11.7
offset_la, offset_ox = 2.3, 3.1   # conduction offsets to silicon
chi_si, work_function = 4.05, 4.2
m_la, m_ox, m_hole = 0.25, 0.40, 0.30
x_trap = 3.3                  # trap distance from gate
w_trap, S = 0.05, 6.0         # trap vibration quantum, Huang-Rhys factor
A, a, Eth = 1e11, 4.6, 1.1    # pair creation in silicon
phonon_rate, w_si = 5e13, 0.06
R = phonon_rate * w_si
speed = 5e5                   # hot-electron speed, m/s
doping, n_i = 1e16, 1e10      # cm^-3
attempt = 1e14                # trap escape attempt rate, 1/s
trap_sheet = 1e12             # traps per cm^2


def gamma(E, cooling=R):
    u = np.maximum(np.asarray(E, float) - Eth, 0.0)
    return -np.expm1(-A * u**(a + 1) / ((a + 1) * cooling))


def cascade(E, quantum, cooling=R):
    """Yield from explicit competition at each phonon step."""
    rate, survive = cooling / quantum, 1.0
    while E > Eth:
        survive *= rate / (rate + A * (E - Eth)**a)
        E -= quantum
    return 1 - survive


def read_loss(y, start, cooling=R):
    """Horizontal shift on the elastic yield curve."""
    return brentq(lambda L: float(gamma(start - L, cooling)) - y,
                  0.0, start - Eth, xtol=1e-13)


def oscillator(size, huang_rhys):
    """Occupied-trap vibration in the basis of the empty-trap vibration."""
    n = np.arange(size)
    b = np.diag(np.sqrt(n[1:]), 1)
    return np.linalg.eigh(np.diag(n.astype(float))
                          + np.sqrt(huang_rhys) * (b + b.T))


# ---- scattering through a vibrating level, in units of its quantum --------
S_test = 1.5
levels, vec = oscillator(50, S_test)
theta = (np.arange(8000) + 0.5) * np.pi / 8000 - np.pi / 2
energy, jac = 5 * np.tan(theta), 5 / np.cos(theta)**2
scatter = []
for G in (0.2, 1.0, 5.0):
    green = (vec * vec[0]) @ (1 / (energy - levels[:, None] + 0.5j * G))
    weight = (np.abs(green)**2 * jac).sum(axis=1)
    mean_n = (np.arange(50) * weight).sum() / weight.sum()
    formula = 2 * S_test / (1 + G**2)
    assert abs(mean_n - formula) < 1e-4 * (1 + formula)
    scatter.append((G, mean_n, formula))
sharp = (np.arange(50) * vec[:, 3]**2).sum()
assert abs(sharp - (3 + S_test)) < 1e-6

# ---- quanta released when the trap relaxes between capture and emission ---
size = 120
_, V = oscillator(size, S)
capture, emission = V[0]**2, V[:, 0]**2
loss_prob = np.convolve(capture, emission)
quanta = np.arange(loss_prob.size)
assert np.max(np.abs(loss_prob - poisson.pmf(quanta, 2 * S))) < 1e-8
mean_loss = w_trap * (quanta * loss_prob).sum()
spread = np.sqrt((w_trap**2 * quanta**2 * loss_prob).sum() - mean_loss**2)

shift = 40
thermal = np.zeros(shift + size)
boltz = np.exp(-np.arange(16) * w_trap / kT)
boltz /= boltz.sum()
for i in range(16):
    for j in range(size):
        thermal[shift + j - i] += boltz[i] * V[i, j]**2
one_step = (np.arange(thermal.size) - shift) @ thermal
assert abs(one_step - S) < 1e-5
thermal2 = np.convolve(thermal, thermal)
thermal_loss = w_trap * (np.arange(thermal2.size) - 2 * shift)

# ---- yields ----------------------------------------------------------------
E0 = gate_voltage - gap
for E in (E0, E0 - mean_loss):
    assert abs(cascade(E, 0.001) / gamma(E) - 1) < 0.01
grid = np.linspace(0, E0, 400)
assert np.all(np.diff(gamma(grid)) >= 0)
assert np.all(np.diff(gamma(grid), 2) > -1e-14)
y_el = float(gamma(E0))
y_mean_energy = float(gamma(E0 - mean_loss))
y_in = float(loss_prob @ gamma(E0 - w_trap * quanta))
y_thermal = float(thermal2 @ gamma(E0 - thermal_loss))
L_eff = read_loss(y_in, E0)
assert y_mean_energy < y_in < y_el and 0 < L_eff < mean_loss
y_mix = 0.05 * y_el + 0.95 * y_in
L_mix = read_loss(y_mix, E0)
assert L_mix < L_eff

hole = brentq(lambda h: (y_el - h) / (1 + h) - y_in, 0, 1, xtol=1e-14)
assert abs(hole - (y_el - y_in) / (1 + y_in)) < 1e-10

# ---- band diagram and tunnelling exponents ---------------------------------
V_ox = E0 + work_function - chi_si
F_la = V_ox / (t_la + t_ox * k_la / k_ox)
F_ox = F_la * k_la / k_ox
total = t_la + t_ox


def barrier(x):
    la = work_function - chi_si + offset_la - F_la * x
    ox = (work_function - chi_si + offset_ox - F_la * t_la
          - F_ox * (x - t_la))
    return np.where(x < t_la, la, ox)


def exponent(loss, x1, x2, n=3000):
    x = x1 + (np.arange(n) + 0.5) * (x2 - x1) / n
    mass = np.where(x < t_la, m_la, m_ox)
    phi = np.maximum(barrier(x) + loss, 0)
    return 2 * np.sqrt(mass * phi / hb2).sum() * (x2 - x1) / n


min_barrier = barrier(np.linspace(0, total, 2001)).min()
assert min_barrier > 0
exp_direct = exponent(0, 0, total)
exp_in = exponent(0, 0, x_trap)
exp_out = exponent(mean_loss, x_trap, total)
r_in, r_out = attempt * np.exp(-exp_in), attempt * np.exp(-exp_out)
dwell = 1 / r_out
w_rate = w_trap * q / const.hbar
assert dwell * w_rate > 1e3
current = q * trap_sheet * r_in * r_out / (r_in + r_out)
d = 0.01
width_in = d / (exponent(d, 0, x_trap) - exp_in)
width_direct = d / (exponent(d, 0, total) - exp_direct)

# energy-dependent escape favours the release of fewer quanta
nq = 45
table = np.exp(-np.array([exponent(w_trap * n, x_trap, total)
                          for n in range(2 * nq)]) + exp_out)
tilt_loss = tilt_yield = tilt_emission = 0.0
for k in range(nq):
    m = np.arange(nq)
    p = emission[:nq] * table[k + m]
    p /= p.sum()
    tilt_emission += capture[k] * (m @ p)
    tilt_loss += capture[k] * w_trap * ((k + m) @ p)
    tilt_yield += capture[k] * (p @ gamma(E0 - w_trap * (k + m)))
slope = (exponent(mean_loss + d, x_trap, total) - exp_out) / d
assert abs(tilt_emission / (S * np.exp(-w_trap * slope)) - 1) < 0.05

# ---- silicon side: sizes of neglected effects -------------------------------
F_si = F_ox * k_ox / k_si
hole_level = 2.338 * (hb2 / m_hole * (F_si / 2)**2)**(1 / 3)
regain = hole_level / (F_si / 2)
F_ox_corr = F_ox * (V_ox - hole_level) / V_ox
free_path = speed / phonon_rate * 1e9
bending = 2 * kT * np.log(doping / n_i)
depletion = np.sqrt(2 * k_si * const.epsilon_0 * bending
                    / (q * doping * 1e6)) * 1e9
F_dep = 2 * bending / depletion
cool_time = (E0 - Eth) / R
travel = np.sqrt(2 * speed * free_path * 1e-9 / 3 * cool_time) * 1e9
gain = F_dep * travel
y_in_gain = float(loss_prob @ gamma(E0 + gain - w_trap * quanta))
L_gain = read_loss(y_in_gain, E0 + gain)
y_in_cool = float(loss_prob @ gamma(E0 - w_trap * quanta, 2 * R))
L_cool = read_loss(y_in_cool, E0, 2 * R)
assert abs(L_gain - L_eff) < 0.05 and abs(L_cool - L_eff) < 0.02

# ---- output -----------------------------------------------------------------
print(f"Gate voltage -{gate_voltage} V; T {temperature:.0f} K; Si gap {gap} eV")
print(f"La2O3 {t_la} nm, k {k_la}; SiO2 {t_ox} nm, k {k_ox}")
print(f"Offsets La2O3, SiO2: {offset_la}, {offset_ox} eV")
print(f"Gate work function {work_function}, Si affinity {chi_si} eV")
print(f"Masses La2O3, SiO2, hole: {m_la}, {m_ox}, {m_hole} m_e")
print(f"Trap {x_trap} nm from gate; quantum {w_trap} eV; S {S}")
print(f"Pair rate A {A:.1e} /s/eV^a, a {a}, threshold {Eth} eV")
print(f"Si phonon rate {phonon_rate:.1e} /s, quantum {w_si} eV")
print(f"Si cooling rate R {R:.2e} eV/s; hot speed {speed:.1e} m/s")
print(f"Doping {doping:.0e}, n_i {n_i:.0e} cm^-3")
print(f"Attempt rate {attempt:.0e} /s; traps {trap_sheet:.0e} cm^-2")
for G, num, form in scatter:
    print(f"S=1.5, G/w={G}: mean quanta {num:.4f}, formula {form:.4f}")
print(f"S=1.5, sharp level 3 quanta down: mean quanta {sharp:.4f}")
print(f"Relaxation energy S*w {S*w_trap:.3f} eV")
print(f"Mean loss {mean_loss:.3f} eV; spread {spread:.3f} eV")
print(f"Arrival energy elastic {E0:.3f}, mean inelastic {E0-mean_loss:.3f} eV")
print(f"Yield elastic {y_el:.3e}")
print(f"Yield at mean inelastic energy {y_mean_energy:.3e}")
print(f"Yield averaged over losses {y_in:.3e}; ratio el/inel {y_el/y_in:.1f}")
print(f"Loss read from yield curve {L_eff:.3f} eV")
print(f"5% elastic admixture: yield {y_mix:.3e}, read loss {L_mix:.3f} eV")
print(f"Hole/electron current that mimics the drop {hole:.4f}")
print(f"Dielectric drop {V_ox:.3f} V")
print(f"Fields La2O3 {F_la*10:.2f}, SiO2 {F_ox*10:.2f} MV/cm")
print(f"Smallest barrier on path {min_barrier:.3f} eV")
print(f"Exponents direct, in, out: {exp_direct:.1f}, {exp_in:.1f}, {exp_out:.1f}")
print(f"Dwell time {dwell:.2e} s; vibration period {2*np.pi/w_rate:.2e} s")
print(f"Trap current estimate {current:.1e} A/cm^2")
print(f"Start-energy widths trap, direct: {width_in:.3f}, {width_direct:.3f} eV")
print(f"Thermal vibrations: yield {y_thermal:.3e}, "
      f"read loss {read_loss(y_thermal, E0):.3f} eV")
print(f"Escape slope {slope:.2f} /eV: mean loss {tilt_loss:.3f} eV")
print(f"Escape slope: yield {tilt_yield:.3e}, "
      f"read loss {read_loss(tilt_yield, E0):.3f} eV")
print(f"Surface hole level {hole_level:.3f} eV, regained in {regain:.1f} nm")
print(f"SiO2 field, first-pass correction for surface level {F_ox_corr*10:.2f} MV/cm")
print(f"Si hot-electron free path {free_path:.1f} nm")
print(f"Depletion width {depletion:.0f} nm, field {F_dep*10:.3f} MV/cm")
print(f"Cooling distance {travel:.0f} nm, field gain {gain:.3f} eV")
print(f"With whole field gain present on arrival: yields {float(gamma(E0+gain)):.3e}, {y_in_gain:.3e}")
print(f"Read loss with field gain {L_gain:.3f} eV")
print(f"Read loss with doubled cooling {L_cool:.3f} eV")
print(f"Finite Si phonon steps: elastic yield {cascade(E0, w_si):.3e}")
print(f"Second ionisation chance, upper size {float(gamma(E0-gap)):.1e}")
print("all good")
```

Printed output:

```
Gate voltage -3.5 V; T 300 K; Si gap 1.12 eV
La2O3 4.0 nm, k 25.0; SiO2 2.0 nm, k 3.9
Offsets La2O3, SiO2: 2.3, 3.1 eV
Gate work function 4.2, Si affinity 4.05 eV
Masses La2O3, SiO2, hole: 0.25, 0.4, 0.3 m_e
Trap 3.3 nm from gate; quantum 0.05 eV; S 6.0
Pair rate A 1.0e+11 /s/eV^a, a 4.6, threshold 1.1 eV
Si phonon rate 5.0e+13 /s, quantum 0.06 eV
Si cooling rate R 3.00e+12 eV/s; hot speed 5.0e+05 m/s
Doping 1e+16, n_i 1e+10 cm^-3
Attempt rate 1e+14 /s; traps 1e+12 cm^-2
S=1.5, G/w=0.2: mean quanta 2.8846, formula 2.8846
S=1.5, G/w=1.0: mean quanta 1.5000, formula 1.5000
S=1.5, G/w=5.0: mean quanta 0.1154, formula 0.1154
S=1.5, sharp level 3 quanta down: mean quanta 4.5000
Relaxation energy S*w 0.300 eV
Mean loss 0.600 eV; spread 0.173 eV
Arrival energy elastic 2.380, mean inelastic 1.780 eV
Yield elastic 2.344e-02
Yield at mean inelastic energy 6.864e-04
Yield averaged over losses 1.291e-03; ratio el/inel 18.1
Loss read from yield curve 0.519 eV
5% elastic admixture: yield 2.399e-03, read loss 0.430 eV
Hole/electron current that mimics the drop 0.0221
Dielectric drop 2.530 V
Fields La2O3 1.50, SiO2 9.64 MV/cm
Smallest barrier on path 0.720 eV
Exponents direct, in, out: 46.6, 25.1, 25.1
Dwell time 8.02e-04 s; vibration period 8.27e-14 s
Trap current estimate 1.0e-04 A/cm^2
Start-energy widths trap, direct: 0.175, 0.082 eV
Thermal vibrations: yield 1.552e-03, read loss 0.493 eV
Escape slope 5.52 /eV: mean loss 0.527 eV
Escape slope: yield 1.978e-03, read loss 0.458 eV
Surface hole level 0.347 eV, regained in 2.2 nm
SiO2 field, first-pass correction for surface level 8.32 MV/cm
Si hot-electron free path 10.0 nm
Depletion width 304 nm, field 0.047 MV/cm
Cooling distance 38 nm, field gain 0.177 eV
With whole field gain present on arrival: yields 4.785e-02, 3.849e-03
Read loss with field gain 0.532 eV
Read loss with doubled cooling 0.519 eV
Finite Si phonon steps: elastic yield 2.653e-02
Second ionisation chance, upper size 2.1e-07
all good
```
